**One-third rule for a gate finger fed at one end**

The program tests that a uniform gate finger with end-to-end metal resistance \(R\) and capacitance \(C\) has low-frequency series resistance \(R/3\) when it is fed at one end and open at the other. It solves a ladder of 300 cells by nodal analysis and compares it with the line solution \(Z=R\coth\theta/\theta\), where \(\theta^2=j\omega RC\) and \(\omega\) is the angular frequency. At \(\omega RC=0.01\) the ladder gives \(\mathrm{Re}\,Z/R=0.333335\). Further assertions cover the linear current taper, the loss identity, feeds at the middle, at both ends and off centre, a nonuniform capacitance, local series resistance, leakage, drain feedback at a real voltage gain, and finger inductance. A phase lag of the gain, which this test leaves out, can raise the input resistance well above \(R/3\). The thermal noise, summed resistor by resistor, agrees with that of a single resistor \(R/3\). For the example finger with \(R=15\ \Omega\) at 10 GHz, the output shows 5.0 Ω at 300 K and 7.5 Ω at 425 K. The hot value applies the temperature coefficient of bulk copper to a resistivity well above the bulk one, so it is probably too high: if the excess resistivity is constant, the value is about 6.8 Ω. The device parameters are rough typical values, and the skin-effect figure of 3.08 % comes from a strip with the field on one face. It is more than ten times too high for this head, whose two-dimensional cross-section gives a rise of only about 0.04 to 0.2 %.

## Verification by program

```python
"""
Result under test: a uniform gate finger fed at one end and open at the other
has low-frequency series resistance R/3, where R is its end-to-end resistance.
C = total gate capacitance, omega = angular frequency, u = omega*R*C.
The line solution is Z = R*coth(theta)/theta with theta^2 = j*u.
Independent road: nodal analysis of a ladder of many small resistors and loads.
Device parameters are rough typical values for a radio-frequency power transistor.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as boltzmann, mu_0, pi
from scipy.integrate import quad
from scipy.optimize import brentq

CELLS = 300


def solve_ladder(series_impedance, load, feeds=(0,)):
    """Return input impedance, cell voltages and cell load currents for 1 V.

    load: matrix from cell voltages to load currents.
    feeds: cell boundaries (0 to CELLS) tied to the source.
    """
    n = load.shape[0]
    z = series_impedance / n
    matrix = load.astype(complex)
    drive = np.zeros(n, dtype=complex)
    for boundary in range(n + 1):
        left, right = boundary - 1, boundary
        if boundary in feeds:
            for node in (left, right):
                if 0 <= node < n:
                    matrix[node, node] += 2 / z
                    drive[node] += 2 / z
        elif 0 < boundary < n:
            matrix[left, left] += 1 / z
            matrix[right, right] += 1 / z
            matrix[left, right] -= 1 / z
            matrix[right, left] -= 1 / z
    voltage = np.linalg.solve(matrix, drive)
    current = load @ voltage
    return 1 / current.sum(), voltage, current


def uniform_load(total_admittance):
    return np.eye(CELLS) * total_admittance / CELLS


def line_impedance(resistance, u):
    theta = np.sqrt(1j * u)
    return resistance / (theta * np.tanh(theta))


def noise_resistance(resistance, capacitance, omega, source_resistance):
    """Sum thermal noise of all metal resistors in the mean gate voltage."""
    r = resistance / CELLS
    g_feed = 1 / (r / 2 + source_resistance)
    matrix = uniform_load(1j * omega * capacitance).astype(complex)
    matrix[0, 0] += g_feed
    for i in range(CELLS - 1):
        matrix[i, i] += 1 / r
        matrix[i + 1, i + 1] += 1 / r
        matrix[i, i + 1] -= 1 / r
        matrix[i + 1, i] -= 1 / r
    transfer = np.linalg.solve(matrix, np.ones(CELLS) / CELLS)
    feed_part = (r / 2) * abs(g_feed * transfer[0]) ** 2
    return feed_part + np.sum(np.abs(np.diff(transfer)) ** 2) / r


# Chosen example parameters, SI units
head_width, head_height = 0.6e-6, 0.4e-6
resistivity = 2.4e-8
finger_width = 150e-6
cap_per_width = 1.2e-9
finger_count = 8
frequency = 10e9
omega = 2 * pi * frequency
R = resistivity * finger_width / (head_width * head_height)
C = cap_per_width * finger_width
u = omega * R * C

# Series of the closed form
t = sp.symbols("t")
series = sp.series(t * sp.cosh(t) / sp.sinh(t), t, 0, 8).removeO()
for power, value in ((0, 1), (2, sp.Rational(1, 3)),
                     (4, -sp.Rational(1, 45)), (6, sp.Rational(2, 945))):
    assert sp.simplify(series.coeff(t, power) - value) == 0

# Closed form against ladder, from low to high frequency
for trial_u in (0.01, u, 1.0, 5.0):
    z_ladder = solve_ladder(R, uniform_load(1j * trial_u / R))[0]
    z_line = line_impedance(R, trial_u)
    assert abs(z_ladder - z_line) < 2e-4 * abs(z_line)

# Low-frequency resistance, linear taper and first correction
low_u = 0.01
low_load = uniform_load(1j * low_u / R)
z_low, v_low, i_low = solve_ladder(R, low_load)
ratio_low = z_low.real / R
assert abs(ratio_low - 1 / 3) < 1e-4
taper = np.cumsum(i_low[::-1])[::-1] / i_low.sum()
assert np.max(abs(taper - (1 - np.arange(CELLS) / CELLS))) < 0.005
z_one = solve_ladder(R, uniform_load(1j / R))[0]
assert abs((1 / 3 - z_one.real / R) / (2 / 945) - 1) < 0.03

# Ohmic loss summed along the ladder against the line solution at u = 3
_, _, i_three = solve_ladder(R, uniform_load(3j / R))
flow = np.cumsum(i_three[::-1])[::-1] / i_three.sum()
loss = R / CELLS * (0.5 * abs(flow[0]) ** 2 + np.sum(abs(flow[1:]) ** 2))
assert abs(loss - line_impedance(R, 3.0).real) < 1e-4 * R

# Other feeds and a nonuniform capacitance
both = solve_ladder(R, low_load, (0, CELLS))[0].real
middle = solve_ladder(R, low_load, (CELLS // 2,))[0].real
assert abs(both / R - 1 / 12) < 1e-4 and abs(middle / R - 1 / 12) < 1e-4
s = 0.3
off_centre = solve_ladder(R, low_load, (round(s * CELLS),))[0].real
assert abs(off_centre / R - (s**3 + (1 - s)**3) / 3) < 1e-4
position = (np.arange(CELLS) + 0.5) / CELLS
falling_load = np.diag(2 * (1 - position) / CELLS) * 1j * low_u / R
falling = solve_ladder(R, falling_load)[0].real
assert abs(falling / R - 1 / 5) < 1e-3

# Voltage at the open end for the example
z_example, v_example, _ = solve_ladder(R, uniform_load(1j * omega * C))
end_voltage = 1 / np.cosh(np.sqrt(1j * u))
assert abs(v_example[-1] - end_voltage) < 1e-4

# Local series resistance and leakage
local_resistance = 0.3e-3 / finger_width
leakage = 1e-2 * finger_width
Y = leakage + 1 / (local_resistance + 1 / (1j * omega * C))
z_local = solve_ladder(R, uniform_load(Y))[0]
assert abs((z_local - 1 / Y).real / (R / 3) - 1) < 2e-3
omega_leak = np.sqrt(3 * leakage / R - leakage**2) / C
z_leak = solve_ladder(R, uniform_load(leakage + 1j * omega_leak * C))[0]
assert abs(z_leak.real / (2 * R / 3) - 1) < 2e-3
leak_term = (1 / (leakage + 1j * omega * C)).real

# Drain feedback with real voltage gain -A (a phase lag of the gain would change Re Z)
gain = 10.0
C_gd = 0.12e-9 * finger_width
C_total = C + gain * C_gd
feedback = np.ones((CELLS, CELLS)) * 1j * omega * C_gd * gain / CELLS**2
z_feedback = solve_ladder(R, uniform_load(1j * omega * C) + feedback)[0]
assert abs(z_feedback.real / (R / 3) - 1) < 0.01
assert abs(z_feedback.imag * omega * C_total + 1) < 0.01

# Finger inductance
L = 0.5e-6 * finger_width
z_inductive = solve_ladder(R + 1j * omega * L, uniform_load(1j * omega * C))[0]
inductive_change = (z_inductive.real - z_example.real) / (R / 3)
assert abs(inductive_change / (2 * omega**2 * L * C / 15) - 1) < 0.03

# Skin effect: strip with magnetic field on one face, larger head dimension
# (far too high for the real head, which has field all around it)
skin_depth = np.sqrt(2 * resistivity / (omega * mu_0))
kt = (1 + 1j) * head_width / skin_depth
mean_density = (quad(lambda x: np.cosh(kt * x).real, 0, 1)[0]
                + 1j * quad(lambda x: np.cosh(kt * x).imag, 0, 1)[0])
skin_change = (np.cosh(kt) / mean_density).real - 1
assert abs(skin_change / (4 / 45 * (head_width / skin_depth)**4) - 1) < 0.05

# Noise, with shorted input and with a large noiseless source resistance
omega_low = 0.02 / (R * C)
noise_short = noise_resistance(R, C, omega_low, 0.0)
assert abs(noise_short / (R / 3) - 1) < 2e-3
R_source = 50 * R
noise_source = noise_resistance(R, C, omega_low, R_source)
lumped = (R / 3) / abs(1 + 1j * omega_low * C * (R_source + R / 3))**2
assert abs(noise_source / lumped - 1) < 0.01

# Heating and upper frequency of the one-third rule
T_cold, T_hot, temp_coeff = 300.0, 425.0, 0.004
R_hot = R * (1 + temp_coeff * (T_hot - T_cold))
noise_cold = np.sqrt(4 * boltzmann * T_cold * R / 3)
noise_hot = np.sqrt(4 * boltzmann * T_hot * R_hot / 3)
u_one_percent = brentq(lambda q: line_impedance(1, q).real - 0.99 / 3, 0.1, 3)
f_one_percent = u_one_percent / (2 * pi * R * C)

print("INPUTS (rough typical values)")
print(f"copper head width, height: {head_width*1e6:.1f}, {head_height*1e6:.1f} um")
print(f"copper resistivity at 300 K: {resistivity*1e8:.1f} uOhm cm")
print(f"finger width: {finger_width*1e6:.0f} um; fingers: {finger_count}")
print(f"gate capacitance per width: {cap_per_width*1e9:.2f} pF/mm")
print(f"frequency: {frequency/1e9:.1f} GHz")
print("MAIN RESULTS")
print(f"metal resistance per width: {R/finger_width/1e3:.1f} Ohm/mm")
print(f"end-to-end resistance R: {R:.3f} Ohm")
print(f"finger capacitance C: {C*1e12:.3f} pF")
print(f"omega R C: {u:.4f}")
print(f"ladder Re Z / R at omega R C = {low_u}: {ratio_low:.6f}")
print(f"R/3: {R/3:.4f} Ohm")
print(f"line Re Z at example frequency: {line_impedance(R, u).real:.4f} Ohm")
print(f"line Im Z at example frequency: {line_impedance(R, u).imag:.3f} Ohm")
print(f"ladder Re Z at example frequency: {z_example.real:.4f} Ohm")
print(f"R/3 shared by all fingers: {R/3/finger_count:.4f} Ohm")
print(f"ladder, both ends fed: {both:.4f} Ohm")
print(f"ladder, middle fed: {middle:.4f} Ohm")
print(f"ladder, fed at fraction {s}: {off_centre:.4f} Ohm")
print(f"ladder Re Z / R, falling capacitance: {falling/R:.5f}")
print(f"open-end voltage magnitude / input: {abs(end_voltage):.5f}")
print(f"open-end voltage phase: {np.degrees(np.angle(end_voltage)):.3f} degrees")
print(f"gate noise voltage at {T_cold:.0f} K: {noise_cold*1e9:.4f} nV/sqrt(Hz)")
print(f"summed noise resistance, short input: {noise_short:.4f} Ohm")
print("NEGLECTED EFFECTS")
print(f"finite-frequency change of R/3: {(line_impedance(R,u).real/(R/3)-1)*100:.4f} %")
print(f"frequency for 1 % fall, no inductance: {f_one_percent/1e9:.1f} GHz")
print(f"finger inductance (0.5 nH/mm chosen): {L*1e9:.4f} nH")
print(f"inductive reactance omega L: {omega*L:.3f} Ohm")
print(f"change of Re Z by inductance: {inductive_change*100:.3f} % of R/3")
print(f"skin depth: {skin_depth*1e6:.3f} um")
print(f"skin-effect rise, one-face strip (far too high for this head): {skin_change*100:.2f} %")
print(f"local series resistance (0.3 Ohm mm chosen): {local_resistance:.3f} Ohm")
print(f"leakage conductance (10 uS/mm chosen): {leakage*1e6:.2f} uS")
print(f"leakage part of Re Z at example frequency: {leak_term:.5f} Ohm")
print(f"frequency where leakage part equals R/3: {omega_leak/2/pi/1e9:.3f} GHz")
print(f"gate-drain capacitance (0.12 pF/mm chosen): {C_gd*1e12:.4f} pF")
print(f"input capacitance at voltage gain -{gain:.0f}: {C_total*1e12:.3f} pF")
print(f"ladder Re Z with drain feedback, real gain: {z_feedback.real:.4f} Ohm")
print(f"bulk copper temperature coefficient (rough): {temp_coeff:.4f} 1/K")
print(f"R/3 at {T_hot:.0f} K: {R_hot/3:.3f} Ohm")
print(f"gate noise voltage at {T_hot:.0f} K: {noise_hot*1e9:.4f} nV/sqrt(Hz)")
print("tests ok")
```

Running it gives:

```
INPUTS (rough typical values)
copper head width, height: 0.6, 0.4 um
copper resistivity at 300 K: 2.4 uOhm cm
finger width: 150 um; fingers: 8
gate capacitance per width: 1.20 pF/mm
frequency: 10.0 GHz
MAIN RESULTS
metal resistance per width: 100.0 Ohm/mm
end-to-end resistance R: 15.000 Ohm
finger capacitance C: 0.180 pF
omega R C: 0.1696
ladder Re Z / R at omega R C = 0.01: 0.333335
R/3: 5.0000 Ohm
line Re Z at example frequency: 4.9991 Ohm
line Im Z at example frequency: -88.476 Ohm
ladder Re Z at example frequency: 4.9991 Ohm
R/3 shared by all fingers: 0.6250 Ohm
ladder, both ends fed: 1.2500 Ohm
ladder, middle fed: 1.2500 Ohm
ladder, fed at fraction 0.3: 1.8500 Ohm
ladder Re Z / R, falling capacitance: 0.20000
open-end voltage magnitude / input: 0.99761
open-end voltage phase: -4.854 degrees
gate noise voltage at 300 K: 0.2878 nV/sqrt(Hz)
summed noise resistance, short input: 4.9997 Ohm
NEGLECTED EFFECTS
finite-frequency change of R/3: -0.0183 %
frequency for 1 % fall, no inductance: 74.6 GHz
finger inductance (0.5 nH/mm chosen): 0.0750 nH
inductive reactance omega L: 4.712 Ohm
change of Re Z by inductance: 0.716 % of R/3
skin depth: 0.780 um
skin-effect rise, one-face strip (far too high for this head): 3.08 %
local series resistance (0.3 Ohm mm chosen): 2.000 Ohm
leakage conductance (10 uS/mm chosen): 1.50 uS
leakage part of Re Z at example frequency: 0.01173 Ohm
frequency where leakage part equals R/3: 0.484 GHz
gate-drain capacitance (0.12 pF/mm chosen): 0.0180 pF
input capacitance at voltage gain -10: 0.360 pF
ladder Re Z with drain feedback, real gain: 4.9991 Ohm
bulk copper temperature coefficient (rough): 0.0040 1/K
R/3 at 425 K: 7.500 Ohm
gate noise voltage at 425 K: 0.4196 nV/sqrt(Hz)
tests ok
```
